\section*{Transport coefficients of a dilute gas: Green--Kubo and Chapman--Enskog}

\textbf{Question.} (a) Show that the Green--Kubo and Chapman--Enskog expressions for the viscosity $\eta$ and the thermal conductivity $\kappa$ coincide in a dilute monatomic gas. (b) Show that the first Sonine trial function gives lower bounds, and evaluate them. (c) Evaluate the bounds for a Lennard-Jones gas with the molecular mass of methane.

\subsection*{Premises and conventions}

Classical particles of mass $m$ without internal motion interact through a central pair potential. There are $N$ of them in a volume $V$, with density $n=N/V$, temperature $T$, Boltzmann constant $k$ and zero mean velocity. All results are of leading order in $n$. At this order the potential parts of the fluxes are dropped, and the Boltzmann equation is assumed to hold over all times that contribute to the time integrals.

Let $\phi(\mathbf v)$ be the normalised Maxwell distribution and
\begin{equation}
(a,b)=\int\phi\,a\,b\,d\mathbf v ,\qquad \langle a\rangle=(a,1).
\end{equation}
The one-particle currents of momentum and heat are
\begin{equation}
j=m v_xv_y,\qquad q=\left(\tfrac12mv^2-\tfrac52kT\right)v_x .
\end{equation}
With the fluxes $\frac1V\sum_i j(\mathbf v_i)$ and $\frac1V\sum_i q(\mathbf v_i)$ the Green--Kubo formulas read
\begin{equation}
\eta=\frac{1}{VkT}\int_0^\infty\!\Big\langle\sum_i j_i(t)\sum_l j_l(0)\Big\rangle dt,\qquad
\kappa=\frac{1}{VkT^2}\int_0^\infty\!\Big\langle\sum_i q_i(t)\sum_l q_l(0)\Big\rangle dt .
\label{gk}
\end{equation}

\subsection*{(a) Equivalence}

\textbf{Step 1: the correlation function.} Take a bounded function $b(\mathbf v)$ with $\langle b\rangle=0$, and weight the equilibrium ensemble at $t=0$ with $\prod_l[1+\lambda b(\mathbf v_l)]$. For small $\lambda$ this weight is positive. Equilibrium velocities are independent, so the weight has mean 1 and leaves them independent, each with the distribution $\phi(1+\lambda b)$. The Boltzmann equation carries this into $\phi(1+\lambda h)$, where to first order in $\lambda$
\begin{equation}
\partial_t h=Lh,\qquad
Lh=n\int d\mathbf v_1\,\phi(\mathbf v_1)\int d\Omega\;g\,\sigma(g,\chi)\,\Delta h,\qquad
\Delta h=h'+h_1'-h-h_1 .
\end{equation}
Here $g=|\mathbf v-\mathbf v_1|$, $\chi$ is the deflection angle, $\sigma(g,\chi)$ is the differential cross section, and primes mark velocities after the collision. Energy conservation, $\phi'\phi_1'=\phi\phi_1$, was used. Hence $h(t)=e^{Lt}b$. Comparing the terms linear in $\lambda$ in the mean of $\sum_i a(\mathbf v_i(t))$ gives
\begin{equation}
\Big\langle\sum_i a_i(t)\sum_l b_l(0)\Big\rangle=N\,(a,e^{Lt}b).
\label{corr}
\end{equation}
For $a$ and $b$ of zero mean, the Cauchy--Schwarz inequality bounds the left side by $N\sqrt{(a,a)(b,b)}$. Step 2 shows that $e^{Lt}$ does not increase the norm, so the right side has the same bound. Equation (\ref{corr}) therefore extends from bounded functions to their square-integrable limits, among them $j$ and $q$.

\textbf{Step 2: properties of $L$.} Write $d\Gamma=\phi\phi_1\,g\sigma\,d\Omega\,d\mathbf v\,d\mathbf v_1$. This measure is unchanged when the two particles are exchanged and when a collision is replaced by its inverse. The inverse collision changes the sign of $\Delta b$. Averaging the four equivalent forms of $(a,Lb)$ gives
\begin{equation}
(a,Ab)=\frac n4\int d\Gamma\,\Delta a\,\Delta b,\qquad A=-L .
\label{form}
\end{equation}
So $A$ is symmetric and non-negative; its self-adjoint realisation is used below. The form $(h,Ah)$ vanishes for $\Delta h=0$ alone, that is, for combinations of $1$, $\mathbf v$ and $v^2$. The current $j$ is orthogonal to these by its parity in $v_x$ and $v_y$. For $q$ the one product not zero by parity is $(q,v_x)$. With $w^2=mv^2/2kT$, $\langle w^2\rangle=\frac32$ and $\langle w^4\rangle=\frac{15}4$, it is proportional to $\langle w^4\rangle-\frac52\langle w^2\rangle=0$.

\textbf{Step 3: the time integral.} Assume that $AF=j$ has a square-integrable solution $F$ orthogonal to the invariants, and likewise for $q$. By the spectral theorem $(j,e^{-At}j)$ is an integral of $e^{-\lambda t}$ over a non-negative measure on $\lambda\ge0$ without weight at $\lambda=0$. Since $\int_0^\infty e^{-\lambda t}dt=1/\lambda$, equations (\ref{gk}) and (\ref{corr}) yield
\begin{equation}
\boxed{\;\eta=-\frac{n}{kT}\,(j,L^{-1}j),\qquad \kappa=-\frac{n}{kT^2}\,(q,L^{-1}q)\;}
\label{main}
\end{equation}

\textbf{Step 4: Chapman--Enskog.} Put $f=f_0(1+h)$ with a local Maxwell distribution $f_0$ and $h$ of first order in the gradients. Let $h$ be orthogonal to the invariants, so that $f_0$ carries the local density, velocity and temperature. To first order the streaming of $f_0$ equals $f_0Lh$.

For shear flow $u_x=\dot\gamma y$ with uniform $n$ and $T$, the Euler equations give no time derivatives. At $y=0$ the streaming term is $v_y\partial_yf_0=f_0(m\dot\gamma/kT)v_xv_y$. Thus
\begin{equation}
Lh=\frac{\dot\gamma}{kT}\,j,\qquad
P_{xy}=n(j,h)=\frac{n\dot\gamma}{kT}(j,L^{-1}j)\equiv-\eta\dot\gamma .
\end{equation}
For a temperature gradient at uniform pressure and zero velocity, the Euler equations again give no time derivatives. Since $n\propto1/T$, one has $\partial_x\ln f_0=(mv^2/2kT-\frac52)\,\partial_xT/T$, so
\begin{equation}
Lh=\frac{\partial_xT}{kT^2}\,q,\qquad
J_x=n(q,h)=\frac{n\,\partial_xT}{kT^2}(q,L^{-1}q)\equiv-\kappa\,\partial_xT .
\end{equation}
Both coefficients agree with (\ref{main}). This proves the equivalence.

\subsection*{(b) First Sonine bound}

\textbf{Step 5: variational inequality.} Let $\psi$ be a trial function with $(\psi,A\psi)>0$. The Cauchy--Schwarz inequality for the non-negative form (\ref{form}) gives
\begin{equation}
(\psi,j)^2=(\psi,AF)^2\le(\psi,A\psi)(F,AF)=(\psi,A\psi)(j,A^{-1}j).
\end{equation}
The first Sonine trial functions are proportional to the currents themselves. With $\psi=j$ and $\psi=q$,
\begin{equation}
\eta\ge\eta_1=\frac n{kT}\frac{(j,j)^2}{(j,Aj)},\qquad
\kappa\ge\kappa_1=\frac n{kT^2}\frac{(q,q)^2}{(q,Aq)} .
\label{bound}
\end{equation}

\textbf{Step 6: norms.} From $\langle v_x^2\rangle=\langle v_y^2\rangle=kT/m$ follows $(j,j)=(kT)^2$. Isotropy replaces $v_x^2$ by $v^2/3=(2kT/3m)w^2$, so
\begin{equation}
(q,q)=(kT)^2\,\frac{2kT}{3m}\left\langle w^2\left(w^2-\tfrac52\right)^2\right\rangle
=(kT)^2\,\frac{2kT}{3m}\cdot\frac{15}4=\frac{5(kT)^3}{2m}.
\end{equation}

\textbf{Step 7: collision brackets.} Set $\mathbf v=\mathbf G+\frac12\mathbf g$ and $\mathbf v_1=\mathbf G-\frac12\mathbf g$. A collision changes $\mathbf g$ into $\mathbf g'$ with $g'=g$ and leaves $\mathbf G$ fixed. The sums over the pair are
\begin{align}
v_xv_y+v_{1x}v_{1y}&=2G_xG_y+\tfrac12g_xg_y,\\
v^2\mathbf v+v_1^2\mathbf v_1&=2\left(G^2+\tfrac14g^2\right)\mathbf G+(\mathbf G\cdot\mathbf g)\,\mathbf g .
\end{align}
Define the symmetric traceless tensor $S_{il}=g_i'g_l'-g_ig_l$. Momentum conservation removes the $\frac52kT$ term of $q$, and
\begin{equation}
\Delta j=\frac m2S_{xy},\qquad \Delta q=\frac m2\sum_lS_{xl}G_l,\qquad
\sum_{il}S_{il}^2=2g^4(1-\cos^2\chi)=2g^4\sin^2\chi .
\end{equation}
Averaging over all orientations of the collision, the isotropic form for a symmetric traceless tensor is
\begin{equation}
\overline{S_{il}S_{pr}}=c\left(\delta_{ip}\delta_{lr}+\delta_{ir}\delta_{lp}-\tfrac23\delta_{il}\delta_{pr}\right).
\end{equation}
Contraction with $p=i$, $r=l$ gives $10c=2g^4\sin^2\chi$. Hence $\overline{S_{xy}^2}=c=\frac15g^4\sin^2\chi$, and $\sum_l\overline{S_{xl}^2}=\frac23g^4\sin^2\chi$. The vector $\mathbf G$ is independent of $\mathbf g$ and has $\langle G_iG_l\rangle=(kT/2m)\delta_{il}$. With
\begin{equation}
Q(g)=\int\sigma(g,\chi)\sin^2\chi\,d\Omega
\end{equation}
equation (\ref{form}) becomes
\begin{equation}
(j,Aj)=\frac{nm^2}{80}\langle g^5Q\rangle,\qquad
(q,Aq)=\frac{nmkT}{48}\langle g^5Q\rangle=\frac{5kT}{3m}\,(j,Aj).
\label{br}
\end{equation}

\textbf{Step 8: thermal average.} The relative velocity has a Maxwell distribution with reduced mass $m/2$. Put $x=mg^2/4kT$, whose distribution is $(2/\sqrt\pi)\sqrt x\,e^{-x}dx$. For a length $\sigma_0$ define
\begin{equation}
\Omega^*=\frac1{4\pi\sigma_0^2}\int_0^\infty x^3e^{-x}Q\,dx,\qquad
\langle g^5Q\rangle=8\sqrt\pi\left(\frac{4kT}m\right)^{5/2}\sigma_0^2\,\Omega^* .
\label{om}
\end{equation}
Inserting the norms, (\ref{br}) and (\ref{om}) in (\ref{bound}) gives
\begin{equation}
\boxed{\;\eta_1=\frac{5}{16\,\sigma_0^2\,\Omega^*}\sqrt{\frac{mkT}\pi},\qquad
\kappa_1=\frac{15}4\,\frac km\,\eta_1\;}
\label{final}
\end{equation}
For hard spheres of diameter $d$, $\sigma(g,\chi)=d^2/4$ and $Q=2\pi d^2/3$. With $\sigma_0=d$ this gives $\Omega^*=1$, so
\begin{equation}
\eta\ge\frac5{16d^2}\sqrt{\frac{mkT}\pi}.
\end{equation}

\textbf{Meaning in the time domain.} The normalised correlation $(j,e^{-At}j)/(j,j)$ has initial slope $-\nu$ with $\nu=(j,Aj)/(j,j)$. By (\ref{bound}), $\eta_1=nkT/\nu$. So $\eta_1$ is the Green--Kubo integral of the exponential with the correct initial value and slope. Its decay time is $1/\nu=\eta_1/p$, with $p=nkT$.

\subsection*{(c) Lennard-Jones gas with the mass of methane}

The model particles have mass 16.04 amu and the potential $U=4\varepsilon[(\sigma_0/r)^{12}-(\sigma_0/r)^6]$. The parameters $\sigma_0=$ 0.38 nm and $\varepsilon/k=$ 150 K are assumed. The state is $T=$ 300 K and $p=$ 100 kPa, so $T^*=kT/\varepsilon=$ 2.

\textbf{Deflection angle.} Let $E=mg^2/4$ and $e=E/\varepsilon=xT^*$. Use $s=\sigma_0/r_m$, with $r_m$ the distance of closest approach, in place of the impact parameter $b$. Energy and angular momentum conservation give
\begin{equation}
\frac{b^2}{\sigma_0^2}=\frac{B}{s^2},\qquad B=1-\frac4e(s^{12}-s^6),\qquad
b\,|db|=\sigma_0^2\left[\frac1{s^3}+\frac{20s^9-8s^3}e\right]ds .
\end{equation}
The bracket equals $s^{-3}\{1+[20(s^6-\frac15)^2-\frac45]/e\}$. It is positive for $e>\frac45$, so $b$ and $s$ then correspond one to one. In the orbit integral
\begin{equation}
\chi=\pi-2b\int_{r_m}^\infty\frac{dr}{r^2\sqrt{1-b^2/r^2-U/E}}
\end{equation}
set $r=r_m/u$ and $u=\sin\theta$. The radicand contains the factor $1-u^2=\cos^2\theta$, which cancels against $du=\cos\theta\,d\theta$:
\begin{equation}
\chi=\pi-2\sqrt B\int_0^{\pi/2}\frac{d\theta}{\sqrt{1+\frac4e\left[s^{12}(u^2+u^4+u^6+u^8+u^{10})-s^6(u^2+u^4)\right]}} .
\end{equation}

\textbf{Collision integral.} With $Q=2\pi\int_0^\infty\sin^2\chi\,b\,db$, equation (\ref{om}) becomes
\begin{equation}
\Omega^*=\frac16\int_0^\infty x^3e^{-x}Q^*(xT^*)\,dx,\qquad
Q^*=\frac{3Q}{2\pi\sigma_0^2}=\frac3{\sigma_0^2}\int_0^\infty\sin^2\chi\,b\,db .
\end{equation}
For $e>\frac45$ the change of variable from $b$ to $s$ gives
\begin{equation}
Q^*(e)=3\int_0^{s_0}\sin^2\chi\left[\frac1{s^3}+\frac{20s^9-8s^3}e\right]ds,
\end{equation}
with $s_0^6=\frac12(1+\sqrt{1+e})$ from $B=0$. The integral over $\theta$ is evaluated by the midpoint rule with eight points. The energy integral is evaluated by the Gauss rule for the weight $x^3e^{-x}/6$. Its three nodes are the zeros of the associated Laguerre polynomial $L_3^{(3)}(x)$, and its weights follow from integrating the interpolating polynomial:

\begin{center}
\begin{tabular}{ccc}
$x$ & weight & $Q^*(xT^*)$\\ \hline
2.14 & 0.473 & 1.33\\
5.32 & 0.492 & 0.998\\
10.5 & 0.0354 & 0.884
\end{tabular}
\end{center}

All three nodes satisfy $e>\frac45$. The weighted sum is $\Omega^*=$ 1.15; the two-node rule gives 1.13.

\textbf{Result.} Equation (\ref{final}) with the three-node value gives, for this model gas,
\begin{center}
$\eta_1=$ 0.011 mPa\,s,\qquad
$\kappa_1=$ 0.022 W/(m\,K),\qquad
$1/\nu=\eta_1/p=$ 0.11 ns.
\end{center}
These are quadrature estimates of the two lower bounds and of the decay time of the matching exponential.